# Strain energy released when an equibiaxially stressed film delaminates: a numerical check

```python
"""
Energy released when a film under equibiaxial tension delaminates.

Result under test: for a straight front much wider than the detached length,
    G = (1 - nu^2) sigma^2 h / (2 E) = U0 (1 + nu) / 2,
    U0 = (1 - nu) sigma^2 h / E   (stored energy per area).
For a detached strip much longer than its width W, G tends to U0 instead,
provided that W is also far larger than h: on an elastic substrate the
bonded line relaxes at its sides, which lowers G in a narrow line.

sigma: film stress, h: film thickness, E: Young's modulus, nu: Poisson ratio,
a: detached length, W: front width, Gamma: interface toughness.
Finite-element runs use units in which sigma = h = E = 1.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def relaxation_energy(X, Y, conn, D, stress0, fixed):
    """Energy lost when a prestressed body relaxes; rectangular elements."""
    ne = len(conn)
    dx = X[conn[:, 1]] - X[conn[:, 0]]
    dy = Y[conn[:, 3]] - Y[conn[:, 0]]
    K = np.zeros((ne, 8, 8))
    f = np.zeros((ne, 8))
    g = 1 / np.sqrt(3)
    for s in (-g, g):
        for t in (-g, g):
            nx = np.array([-(1 - t), 1 - t, 1 + t, -(1 + t)]) / 2
            ny = np.array([-(1 - s), -(1 + s), 1 + s, 1 - s]) / 2
            B = np.zeros((ne, 3, 8))
            B[:, 0, 0::2] = nx / dx[:, None]
            B[:, 1, 1::2] = ny / dy[:, None]
            B[:, 2, 0::2] = ny / dy[:, None]
            B[:, 2, 1::2] = nx / dx[:, None]
            Bt = B.transpose(0, 2, 1)
            weight = dx * dy / 4
            K += weight[:, None, None] * (Bt @ D @ B)
            f += weight[:, None] * (Bt @ stress0[:, :, None])[:, :, 0]
    dof = np.empty((ne, 8), dtype=int)
    dof[:, 0::2] = 2 * conn
    dof[:, 1::2] = 2 * conn + 1
    n = 2 * len(X)
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    Kg = coo_matrix((K.ravel(), (rows, cols)), shape=(n, n)).tocsr()
    fg = np.bincount(dof.ravel(), weights=f.ravel(), minlength=n)
    used = np.zeros(n, dtype=bool)
    used[dof.ravel()] = True
    used[np.asarray(fixed, dtype=int)] = False
    free = np.flatnonzero(used)
    u = spsolve(Kg[free][:, free].tocsc(), -fg[free])
    return -0.5 * fg[free] @ u


def grid_connectivity(ids):
    """Counter-clockwise element corners; ids has shape (x nodes, y nodes)."""
    return np.stack([ids[:-1, :-1], ids[1:, :-1], ids[1:, 1:], ids[:-1, 1:]],
                    axis=-1).reshape(-1, 4)


def strip_relaxation(a, nu, n):
    """Half of a detached strip of width 1, seen from above, plane stress."""
    t = np.linspace(0, 1, n + 1)
    x = a * t**2                      # fine mesh at the clamped front
    y = 0.5 * (1 - (1 - t)**2)        # fine mesh at the free side
    X, Y = [q.ravel() for q in np.meshgrid(x, y, indexing="ij")]
    ids = np.arange((n + 1)**2).reshape(n + 1, n + 1)
    conn = grid_connectivity(ids)
    D = np.array([[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]]) / (1 - nu**2)
    stress0 = np.tile([1.0, 1.0, 0.0], (len(conn), 1))
    fixed = np.concatenate([2 * ids[0], 2 * ids[0] + 1, 2 * ids[:, 0] + 1])
    return relaxation_energy(X, Y, conn, D, stress0, fixed)


def strip_fraction(a, nu, n=60):
    """Width-averaged G / U0 from the change of total energy with a."""
    d = 0.01 * a
    slope = (strip_relaxation(a + d, nu, n)
             - strip_relaxation(a - d, nu, n)) / (2 * d)
    return slope / 0.5 / (1 - nu)


def section_relaxation(tip, nu, Es):
    """Plane-strain cross-section: film of height 1 on elastic layer of 6."""
    nx, nf, ns, step = 120, 4, 12, 0.5
    x = step * np.arange(nx + 1)
    zs = np.linspace(-6, 0, ns + 1)
    zf = np.linspace(0, 1, nf + 1)
    Xs, Zs = np.meshgrid(x, zs, indexing="ij")
    Xf, Zf = np.meshgrid(x, zf, indexing="ij")
    sub = np.arange(Xs.size).reshape(Xs.shape)
    film = Xs.size + np.arange(Xf.size).reshape(Xf.shape)
    film[tip:, 0] = sub[tip:, -1]     # bonded part shares its nodes
    cs, cf = grid_connectivity(sub), grid_connectivity(film)
    D1 = np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                   [0, 0, (1 - 2 * nu) / 2]]) / ((1 + nu) * (1 - 2 * nu))
    D = np.concatenate([np.tile(Es * D1, (len(cs), 1, 1)),
                        np.tile(D1, (len(cf), 1, 1))])
    stress0 = np.zeros((len(cs) + len(cf), 3))
    stress0[len(cs):, 0] = 1
    fixed = np.concatenate([2 * sub[:, 0], 2 * sub[:, 0] + 1, 2 * sub[0],
                            2 * sub[-1], 2 * film[-1]])
    return relaxation_energy(np.r_[Xs.ravel(), Xf.ravel()],
                             np.r_[Zs.ravel(), Zf.ravel()],
                             np.vstack([cs, cf]), D, stress0, fixed)


# --- energy minimization by symbolic algebra ---
Es_, nu_, sg_, h_ = sp.symbols("E nu sigma h", positive=True)
ex, ey = sp.symbols("ex ey", real=True)
density = Es_ / (2 * (1 - nu_**2)) * (ex**2 + ey**2 + 2 * nu_ * ex * ey)
e0 = sp.solve(sp.diff(density, ex).subs(ey, ex) - sg_, ex)[0]
stored = h_ * density.subs({ex: e0, ey: e0})
ex_wake = sp.solve(sp.diff(density, ex).subs(ey, e0), ex)[0]
kept = h_ * density.subs({ex: ex_wake, ey: e0})
stress_wake = sp.diff(density, ey).subs({ex: ex_wake, ey: e0})
G_formula = (1 - nu_**2) * sg_**2 * h_ / (2 * Es_)
assert sp.simplify(stored - (1 - nu_) * sg_**2 * h_ / Es_) == 0
assert sp.simplify(stress_wake - (1 - nu_) * sg_) == 0
assert sp.simplify(stored - kept - G_formula) == 0
assert sp.simplify((stored - kept) / stored - (1 + nu_) / 2) == 0
assert sp.simplify(sg_ * h_ * (e0 - ex_wake) / 2 - (stored - kept)) == 0

# --- example inputs: rough values for Pt, chosen stress and toughness ---
E, nu, sigma, h = 170e9, 0.38, 1.0e9, 100e-9
Gamma, W = 0.28, 20e-6

# --- plan-view strip: clamped at the front, free to strain behind it ---
limits = {}
for v in (0.0, 0.2, nu):
    # side-edge correction is linear in a/W, so it is extrapolated away
    limits[v] = 2 * strip_fraction(0.01, v) - strip_fraction(0.02, v)
    assert abs(limits[v] - (1 + v) / 2) < 2e-3
ratios = (0.01, 0.1, 0.3, 1.0, 3.0)
fractions = [strip_fraction(r, nu) for r in ratios]
assert abs(fractions[-1] - 1) < 5e-3
mesh_change = abs(strip_fraction(0.3, nu, 30) - fractions[2])
assert mesh_change < 3e-3

# --- cross-section: bending and substrate stiffness ---
section = {}
for Es in (3.0, 0.3):
    section[Es] = (section_relaxation(51, nu, Es)
                   - section_relaxation(50, nu, Es)) / 0.5
    assert abs(section[Es] / ((1 - nu**2) / 2) - 1) < 3e-3

# --- worked example ---
U0 = (1 - nu) * sigma**2 * h / E
G = (1 - nu**2) * sigma**2 * h / (2 * E)
strain0 = (1 - nu) * sigma / E
h_crit = 2 * E * Gamma / ((1 - nu**2) * sigma**2)
h_naive = E * Gamma / ((1 - nu) * sigma**2)
values = {Es_: E, nu_: nu, sg_: sigma, h_: h_crit}
assert abs(float((stored - kept).subs(values)) / Gamma - 1) < 1e-10
values[h_] = h_naive
assert abs(float(stored.subs(values)) / Gamma - 1) < 1e-10
assert G < Gamma < U0
ratio_crit = brentq(lambda r: strip_fraction(r, nu) - Gamma / U0,
                    0.01, 1.0, xtol=1e-4)
assert strip_fraction(1.1 * ratio_crit, nu) * U0 > Gamma

# --- neglected: (111) texture, from rough cubic constants of Pt in GPa ---
c11, c12, c44 = 350.0, 250.0, 77.0
S3 = np.linalg.inv(np.full((3, 3), c12) + (c11 - c12) * np.eye(3))
s11, s12, s44 = S3[0, 0], S3[0, 1], 1 / c44
I3 = np.eye(3)
S = (s12 * np.einsum("ij,kl->ijkl", I3, I3)
     + s44 / 4 * (np.einsum("ik,jl->ijkl", I3, I3)
                  + np.einsum("il,jk->ijkl", I3, I3)))
for i in range(3):
    S[i, i, i, i] += s11 - s12 - s44 / 2
p = np.array([1, -1, 0]) / np.sqrt(2)
q = np.array([1, 1, -2]) / np.sqrt(6)
in_plane = []
for angle in (0.0, 0.4, 1.1):
    m = np.cos(angle) * p + np.sin(angle) * q
    k = -np.sin(angle) * p + np.cos(angle) * q
    in_plane.append([np.einsum("ijkl,i,j,k,l", S, m, m, m, m),
                     np.einsum("ijkl,i,j,k,l", S, m, m, k, k)])
in_plane = np.array(in_plane)
assert np.allclose(in_plane, in_plane[0], rtol=1e-10)
E111 = 1e9 / in_plane[0, 0]
nu111 = -in_plane[0, 1] / in_plane[0, 0]
U111 = (1 - nu111) * sigma**2 * h / E111
G111 = U111 * (1 + nu111) / 2

# --- neglected: energy in a wafer of finite thickness, free to bend ---
H, M_wafer = 0.7e-3, 180e9
M_film = E / (1 - nu)
z, wz = np.polynomial.legendre.leggauss(6)
z, wz = z / 2, wz / 2                 # unit thickness, unit edge force
A = np.array([[wz.sum(), wz @ z], [wz @ z, wz @ z**2]])
mean, gradient = np.linalg.solve(A, [1.0, 0.5])
wafer_factor = wz @ (mean + gradient * z)**2
assert abs(wafer_factor - 4) < 1e-10
wafer_ratio = wafer_factor * (h / H) * M_film / M_wafer

# --- neglected: use at a temperature 100 K higher ---
d_alpha, d_T = 6e-6, 100.0
stress_drop = M_film * d_alpha * d_T
hot_factor = (1 - stress_drop / sigma)**2

print(f"Young's modulus of film (rough Pt): {E/1e9:.0f} GPa")
print(f"Poisson ratio of film (rough Pt): {nu:.2f}")
print(f"film stress: {sigma/1e6:.0f} MPa")
print(f"film thickness: {h*1e9:.0f} nm")
print(f"chosen interface toughness: {Gamma:.2f} J/m2")
print(f"elastic strain in bonded film: {100*strain0:.4f} %")
print(f"contraction normal to front: {100*(1+nu)*strain0:.4f} %")
print(f"stress left along front: {(1-nu)*sigma/1e6:.0f} MPa")
print(f"stored energy U0: {U0:.4f} J/m2")
print(f"energy kept behind wide front: {U0-G:.4f} J/m2")
print(f"energy release rate G, wide front: {G:.4f} J/m2")
print(f"released fraction (1+nu)/2: {(1+nu)/2:.4f}")
print(f"critical thickness from G: {h_crit*1e9:.1f} nm")
print(f"critical thickness wrongly from U0: {h_naive*1e9:.1f} nm")
for v, lim in limits.items():
    print(f"strip, a/W -> 0, nu={v:.2f}: G/U0 = {lim:.4f}")
for r, fr in zip(ratios, fractions):
    print(f"strip, nu={nu:.2f}, a/W={r:.2f}: G/U0 = {fr:.4f}")
print(f"change of G/U0 at a/W=0.30, half mesh: {mesh_change:.1e}")
for Es, val in section.items():
    print(f"section, substrate/film modulus {Es:.1f}: "
          f"G/U0 = {val/(1-nu):.4f}")
print(f"toughness over stored energy: {Gamma/U0:.4f}")
print(f"a/W where mean G reaches toughness: {ratio_crit:.3f}")
print(f"line width: {W*1e6:.0f} um")
print(f"detached length at that point: {ratio_crit*W*1e6:.2f} um")
print(f"rough cubic Pt c11, c12, c44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"(111) texture, in-plane modulus: {E111/1e9:.1f} GPa")
print(f"(111) texture, in-plane Poisson ratio: {nu111:.3f}")
print(f"(111) texture, released fraction: {(1+nu111)/2:.3f}")
print(f"(111) texture, stored energy: {U111:.4f} J/m2")
print(f"(111) texture, G for wide front: {G111:.4f} J/m2")
print(f"wafer thickness: {H*1e3:.1f} mm")
print(f"wafer biaxial modulus (rough): {M_wafer/1e9:.0f} GPa")
print(f"wafer energy / film energy: {wafer_ratio:.1e}")
print(f"expansion mismatch (rough): {d_alpha*1e6:.0f} ppm/K")
print(f"stress drop on warming by {d_T:.0f} K: {stress_drop/1e6:.0f} MPa")
print(f"energy factor after warming: {hot_factor:.3f}")
print(f"stored energy after warming: {U0*hot_factor:.4f} J/m2")
print(f"G for wide front after warming: {G*hot_factor:.4f} J/m2")
print("all good")
```

It prints:

```
Young's modulus of film (rough Pt): 170 GPa
Poisson ratio of film (rough Pt): 0.38
film stress: 1000 MPa
film thickness: 100 nm
chosen interface toughness: 0.28 J/m2
elastic strain in bonded film: 0.3647 %
contraction normal to front: 0.5033 %
stress left along front: 620 MPa
stored energy U0: 0.3647 J/m2
energy kept behind wide front: 0.1131 J/m2
energy release rate G, wide front: 0.2516 J/m2
released fraction (1+nu)/2: 0.6900
critical thickness from G: 111.3 nm
critical thickness wrongly from U0: 76.8 nm
strip, a/W -> 0, nu=0.00: G/U0 = 0.5000
strip, a/W -> 0, nu=0.20: G/U0 = 0.6000
strip, a/W -> 0, nu=0.38: G/U0 = 0.6900
strip, nu=0.38, a/W=0.01: G/U0 = 0.7032
strip, nu=0.38, a/W=0.10: G/U0 = 0.8224
strip, nu=0.38, a/W=0.30: G/U0 = 0.9882
strip, nu=0.38, a/W=1.00: G/U0 = 0.9994
strip, nu=0.38, a/W=3.00: G/U0 = 1.0000
change of G/U0 at a/W=0.30, half mesh: 5.6e-05
section, substrate/film modulus 3.0: G/U0 = 0.6900
section, substrate/film modulus 0.3: G/U0 = 0.6892
toughness over stored energy: 0.7677
a/W where mean G reaches toughness: 0.059
line width: 20 um
detached length at that point: 1.17 um
rough cubic Pt c11, c12, c44: 350, 250, 77 GPa
(111) texture, in-plane modulus: 188.5 GPa
(111) texture, in-plane Poisson ratio: 0.444
(111) texture, released fraction: 0.722
(111) texture, stored energy: 0.2949 J/m2
(111) texture, G for wide front: 0.2129 J/m2
wafer thickness: 0.7 mm
wafer biaxial modulus (rough): 180 GPa
wafer energy / film energy: 8.7e-04
expansion mismatch (rough): 6 ppm/K
stress drop on warming by 100 K: 165 MPa
energy factor after warming: 0.698
stored energy after warming: 0.2546 J/m2
G for wide front after warming: 0.1757 J/m2
all good
```
